\section*{The lowest triplet of a two-electron silicon dot}

\section{Two electrons and a small gap}

Two electrons sit in an electrostatic dot in a silicon quantum well. Spin readout by Pauli blockade relies on the gap between their lowest singlet and their lowest triplet. Suppose that one electron alone in this dot needs 3~meV to reach its next in-plane orbital. What sets the triplet gap?

A natural answer runs as follows. Two parallel spins cannot share an orbital, so one electron of a triplet must occupy an excited orbital, and the gap should be of the order of 3~meV, perhaps somewhat reduced by repulsion. Its first step, that the triplet needs a different orbital state, is sound for an electron whose state is fixed by orbital and spin; the size of the gap is a separate question, taken up below. Helium, or a dot in a material with a single conduction valley, is of this kind. The belief tempts because the phrase ``one orbital holds two electrons of opposite spin'' sounds like the Pauli principle itself.

The principle demands less. It requires the whole wave function to change sign when the electrons are exchanged. In a silicon well each electron has a further two-valued label, the valley, and the sign change can come from there. For the dot treated below, the lowest triplet lies 0.1~meV above the singlet, with both electrons in the same orbital state as in the singlet.

\section{The model and its symmetries}

In a (001) well the low-lying electrons come from two conduction-band minima at wave numbers $\pm k_0$ along the growth axis $z$. The interfaces couple them into two valley eigenstates, $v_-$ and $v_+$, separated by the valley splitting $E_v$. Let $Z=\pm1$ on $v_\pm$. I keep one subband, an in-plane mass $m$, a parabolic dot and zero magnetic field, and assume at first that neither the confinement nor the repulsion acts on the valley label:
\begin{equation}
H=H_{\rm orb}+\frac{E_v}{2}(Z_1+Z_2),\qquad
H_{\rm orb}=\sum_{i=1}^{2}\left(\frac{p_i^2}{2m}+\frac{m\omega^2r_i^2}{2}\right)+V(|\mathbf r_1-\mathbf r_2|).
\end{equation}
Here $V$ is the Coulomb repulsion averaged over the well thickness.

The two parts of $H$ commute, so its eigenstates can be chosen as products of an orbital, a valley and a spin factor, each even or odd under exchange. Let $E_0$ be the lowest orbital energy with an even wave function and $E_1$ the lowest with an odd one. Since $H_{\rm orb}$ is real and contains no spin, its ground state can be chosen without sign changes. It is therefore even, and $E_0<E_1$. Define $\Delta_{\rm orb}=E_1-E_0$.

The valley factors are $v_-v_-$, $(v_-v_++v_+v_-)/\sqrt2$ and $v_+v_+$, which are even and have energies $-E_v,0,+E_v$, and $(v_-v_+-v_+v_-)/\sqrt2$, which is odd and has energy $0$.

A singlet has an odd spin factor, so its orbital and valley factors have equal parity. Its lowest energy is the smaller of $E_0-E_v$ (both even) and $E_1$ (both odd), which is $E_0-E_v$. A triplet has an even spin factor, so exactly one of the other two factors is odd. The candidates are
\begin{align}
\text{even orbital, odd valley:}&\quad E_0,\\
\text{odd orbital, valley } v_-v_-:&\quad E_1-E_v .
\end{align}
Subtracting the singlet energy $E_0-E_v$ gives $E_v$ and $\Delta_{\rm orb}$, and hence
\begin{equation}
\Delta_{ST}=\min(E_v,\Delta_{\rm orb}).
\label{eq:min}
\end{equation}

No expansion in the repulsion was made. On the valley branch the singlet and the triplet share the same correlated orbital function, so their Coulomb energies are equal and cancel. On the other branch, $E_v>\Delta_{\rm orb}$, the lowest triplet does need a different orbital state. At $E_v$ above the ground state there is also a singlet, with the even valley factor $(v_-v_++v_+v_-)/\sqrt2$.

\section{What ``small'' is measured against}

The bound on $E_v$ is $\Delta_{\rm orb}$, not $\hbar\omega$. To find it, set $\mathbf R=(\mathbf r_1+\mathbf r_2)/2$ and $\boldsymbol\rho=\mathbf r_1-\mathbf r_2$. Then $r_1^2+r_2^2=2R^2+\rho^2/2$ and $p_1^2+p_2^2=P^2/2+2p^2$, so that
\begin{equation}
H_{\rm orb}=\left(\frac{P^2}{4m}+m\omega^2R^2\right)+\left(\frac{p^2}{m}+\frac{m\omega^2\rho^2}{4}+V(\rho)\right).
\end{equation}
The first bracket is an oscillator of mass $2m$ and frequency $\omega$, and exchange leaves it alone. Exchange turns $\boldsymbol\rho$ into $-\boldsymbol\rho$, which multiplies a relative state of angular momentum $M$ by $(-1)^M$. The centrifugal energy $\hbar^2M^2/(m\rho^2)$ grows with $|M|$, so the lowest odd state has $|M|=1$, and
\begin{equation}
\Delta_{\rm orb}=E_{\rm rel}(|M|=1)-E_{\rm rel}(0).
\end{equation}

Without repulsion this is $\hbar\omega$. Strong repulsion keeps the electrons apart, and the odd state then costs little more than a slow rotation of the pair. For an estimate, take a thin well with $V=e^2/(4\pi\varepsilon_0\varepsilon\rho)$ and let $\ell=\sqrt{\hbar/m\omega}$ and $\lambda=e^2/(4\pi\varepsilon_0\varepsilon\ell\hbar\omega)$. The potential energy is lowest where $m\omega^2\rho_0/2=e^2/(4\pi\varepsilon_0\varepsilon\rho_0^2)$, that is, at $\rho_0^3=2\lambda\ell^3$. The rotation costs
\begin{equation}
\frac{\hbar^2}{m\rho_0^2}=\hbar\omega\left(\frac{\ell}{\rho_0}\right)^2=\frac{\hbar\omega}{(2\lambda)^{2/3}} .
\label{eq:rot}
\end{equation}

\section{A dot in numbers}

Take $m=0.19$ electron masses, permittivity $\varepsilon=11.7$, $\hbar\omega=3$~meV, a hard-wall well of width $L=8$~nm and $E_v=0.1$~meV. These are rough values for a small Si/SiGe dot. They give $\ell=11.56$~nm and $\lambda=3.55$, so repulsion is strong. Equation~(\ref{eq:rot}) yields $3/(7.10)^{2/3}=0.81$~meV. Solving the relative motion numerically, with the finite well width in $V$, gives
\begin{equation}
\Delta_{\rm orb}=0.91\ \text{meV},
\end{equation}
less than a third of $\hbar\omega$. Even an orbital triplet would thus lie far below the 3~meV of the naive answer. Since $0.1<0.91$, equation~(\ref{eq:min}) selects the valley triplet, at $0.1$~meV.

The minimum law was also tested by diagonalizing the two-electron problem in a basis of six oscillator shells and two valleys, without assuming product states. The orbital gap in that basis is 0.91~meV. With $E_v$ set to 0.1~meV and to half the orbital gap, the lowest triplet lay at $E_v$. With $E_v$ set to twice the orbital gap, it stayed at the orbital gap. The numerical output lists the values for the example.

\section{When the valleys do feel the repulsion}

The repulsion is not wholly blind to the valley, because the charge density of a valley eigenstate oscillates along $z$. With plane-wave Bloch factors and subband envelope $\chi(z)$, the valley states are $v_+=\sqrt2\,\chi\cos k_0z$ and $v_-=\sqrt2\,\chi\sin k_0z$. Their products are
\begin{equation}
v_\pm^2=\chi^2(1\pm\cos2k_0z),\qquad v_+v_-=\chi^2\sin2k_0z .
\end{equation}
Let $X$ swap $v_+$ and $v_-$. The density of one electron, as an operator on its valley label, is then $\chi^2(1+Z\cos2k_0z+X\sin2k_0z)$. In the repulsion the densities of both electrons are multiplied. The product of the two unit terms gives the smooth $V$. Terms that oscillate with $z_1$ or $z_2$ alone, or with $z_1+z_2$, average out for a smooth envelope. What survives depends on $z_1-z_2$. The mixed products $Z_1X_2$ and $X_1Z_2$ carry $\mp\frac12\sin2k_0(z_1-z_2)$. This is odd in $z_1-z_2$ and averages to zero, because both electrons have the same envelope. Since $\cos a\cos b$ and $\sin a\sin b$ both contain $\frac12\cos(a-b)$, the rest is
\begin{equation}
\frac{e^2}{4\pi\varepsilon_0}\,\frac{\cos2k_0(z_1-z_2)}{|\mathbf r_1-\mathbf r_2|}\;\frac{Z_1Z_2+X_1X_2}{2},
\end{equation}
with $\mathbf r_i$ three-dimensional here. I leave out screening, since the dielectric constant of slow fields does not apply at this short wavelength.

On smooth wave functions the oscillating factor acts like a contact interaction. Its weight is the Fourier transform of $1/r$ at wave number $2k_0$, which is $4\pi/(2k_0)^2$. In the orbital ground state the valley operator $(Z_1Z_2+X_1X_2)/2$ is therefore multiplied by
\begin{equation}
J=\frac{e^2}{4\pi\varepsilon_0}\,\frac{4\pi}{(2k_0)^2}\int\chi^4dz\;|\psi_{\rm rel}(0)|^2 ,
\label{eq:J}
\end{equation}
where $|\psi_{\rm rel}(0)|^2$ is the probability density, per area, for the electrons to meet in the plane.

To first order in $J$, the levels built on the orbital ground state follow directly.
\begin{itemize}
\item On the odd valley factor $Z_1Z_2=X_1X_2=-1$, so the triplet moves to $E_0-J$.
\item On $(v_-v_++v_+v_-)/\sqrt2$ one has $Z_1Z_2=-1$ and $X_1X_2=+1$, so this singlet stays at $E_0$.
\item On $v_-v_-$ and $v_+v_+$, $Z_1Z_2=1$ adds $J/2$, while $X_1X_2$ turns one state into the other with amplitude $J/2$.
\end{itemize}
The last pair has the matrix
\begin{equation}
E_0+\frac J2+\begin{pmatrix}-E_v&J/2\\J/2&E_v\end{pmatrix},
\end{equation}
whose lower eigenvalue is $E_0+J/2-\sqrt{E_v^2+J^2/4}$. Subtracting it from $E_0-J$ gives the gap on the valley branch:
\begin{equation}
\Delta_{ST}=\sqrt{E_v^2+\frac{J^2}{4}}-\frac{3J}{2}.
\label{eq:gapJ}
\end{equation}

For $J\ll E_v$ this is $E_v-3J/2$. For $E_v\to0$ it is $-J$: the triplet is then the ground state, as in Hund's rule for two degenerate levels. The sign changes where $E_v^2+J^2/4=9J^2/4$, that is, at $E_v=\sqrt2\,J$. A small valley splitting alone therefore does not give a gap equal to $E_v$. The condition has two sides, $J\ll E_v<\Delta_{\rm orb}$. In the diagonalization, with the contact term reduced to a tenth to keep orbital mixing small, the triplet was lowest at $E_v=0.5J$ and $1.3J$ and the singlet at $1.6J$ and $5J$. The gaps followed (\ref{eq:gapJ}) within 1\% of $J$. Here $J$ was read from the diagonalization itself, as the distance between the triplet and the excited singlet, and not taken from (\ref{eq:J}).

For the example, $k_0=0.85\times2\pi/a$ with the lattice constant $a=0.543$~nm gives $2k_0=19.67$~nm$^{-1}$, and the hard-wall envelope gives $\int\chi^4dz=3/(2L)=0.1875$~nm$^{-1}$. With $e^2/4\pi\varepsilon_0=1440$~meV\,nm, the factor before the meeting density is $4\pi\times1440\times0.1875/19.67^2=8.8$~meV\,nm$^2$. The meeting density is $1.85\times10^{-5}$~nm$^{-2}$, so
\begin{equation}
J\approx8.8\times1.85\times10^{-5}\ \text{meV}=0.16\ \mu\text{eV}.
\end{equation}
The gap becomes 99.8~$\mu$eV, and the triplet would be the ground state only for $E_v$ below 0.23~$\mu$eV. Correlation matters here. Two uncorrelated electrons in the oscillator ground state would meet with density $1.19\times10^{-3}$~nm$^{-2}$, which gives $J=10.4~\mu$eV and would lower the gap by about 16~$\mu$eV. The value of $J$ is an estimate. Full Bloch functions and short-range screening would change its prefactor, and mixing with higher subbands, which lets the electrons avoid each other along $z$ as well, lowers the probability density for them to coincide in all three dimensions, and with it $J$. With nine subbands of the same hard-wall well $J$ falls from 0.16 to about 0.10~$\mu$eV, and the threshold $\sqrt2\,J$ to about 0.14~$\mu$eV.

\section{Tilted interfaces and elongated dots}

A real interface is not perfectly aligned with the crystal planes. Treat it first as a smooth plane. A tilt $\theta$ along $x$ then gives the valley coupling a phase $qx$ with $q=2k_0\tan\theta$, and $Z$ in the splitting term becomes $Z\cos qx+X\sin qx$. To first order in $E_v$ this is averaged over the electron density. The sine drops out because the density is even in $x$, and $E_v$ is multiplied by $\langle\cos qx\rangle$. For one electron, with density proportional to $e^{-x^2/\ell^2}$, the factor is $e^{-q^2\ell^2/4}$. For two electrons $x_1=R_x+\rho_x/2$, and the average factorizes:
\begin{equation}
\langle\cos qx_1\rangle=e^{-q^2\ell^2/8}\,\langle\cos(q\rho_x/2)\rangle_{\rm rel}.
\end{equation}

For $\theta=0.1^\circ$, $q=0.034$~nm$^{-1}$. The one-electron factor is 0.961. The two-electron factor is 0.930, because repulsion spreads the pair to an rms separation of 26.6~nm. The diagonalization with tilt gives a gap of 92.5~$\mu$eV, close to the first-order 93.0~$\mu$eV. So, to first order, the triplet gap measures the valley coupling, phase included, averaged over the two-electron density. With this smooth tilt it lies about 4\% below the splitting that a single electron would show.

A crystal surface, however, tilts by atomic steps. With steps of height $a/4$, a tilt of $0.1^\circ$ puts them 78~nm apart, farther than the dot is wide. A dot midway between two steps keeps nearly the full $E_v$. A straight step through the centre of the dot shifts the phase by $2k_0a/4=2.67$ between two equal halves of the density, and to first order it multiplies $E_v$ by $\cos(k_0a/4)=0.23$. For $E_v=0.1$~meV, higher orders lower the two-electron gap further, from 23 to about 21~$\mu$eV. The smooth phase therefore shows how a gradual variation acts on the gap; it does not predict the gap of a particular dot on a slightly tilted wafer.

The shape of the dot acts on the other side of the condition. The argument for (\ref{eq:min}) did not need a circular dot. Keep the product of the two axis quanta fixed and make them $0.9\hbar\omega$ and $\hbar\omega/0.9$: $\Delta_{\rm orb}$ falls from 0.91 to 0.52~meV. With $0.7\hbar\omega$ and $\hbar\omega/0.7$ it is 0.13~meV, although the softer axis still has a one-electron quantum of 2.1~meV. The valley triplet at 0.1~meV is then barely the lower one. With $E_v=0.2$~meV in the same elongated dot, the lowest triplet would have the odd orbital after all, at 0.13~meV. A gap far below the one-electron spacing is therefore no proof of a valley triplet.

\section{Beside a real device}

In Si/SiGe dots, valley splittings range roughly from some tens to a few hundred $\mu$eV, and one-electron orbital spacings are roughly 1 to 3~meV. The example thus has an ordinary $E_v$ and a dot at the tight end. One assumption that real devices can break is a valley coupling uniform across the dot. The smooth 0.1$^\circ$ tilt lowers the gap by 7.5\% of $E_v$, and a single atomic step under the dot can lower it far more. Alloy disorder, not computed here, can change $E_v$ itself from place to place. With a mass of 0.92 electron masses along $z$, hard walls and no vertical field, the next subband lies 19~meV up; a finite barrier lowers this spacing and a vertical field raises it. In the symmetric well, parity forbids the repulsion to lift one electron alone into that subband, so the cheapest admixture lifts both and costs 38~meV. Mixing with higher subbands then moves $\Delta_{\rm orb}$ only from 0.913 to 0.915~meV. A vertical field removes the parity rule, and screening by the gates would also alter $\Delta_{\rm orb}$. Neither of these two shifts was computed. Screening that is blind to the valley leaves the valley branch in place. Subband mixing does so only if the valley splitting is the same in every subband, which a real interface does not ensure.

For use, 0.1~meV is a modest gap. At energy $E_v$ there are four states, three from the triplet and one singlet, and at $2E_v$ there is one more singlet. With $b=e^{-E_v/k_BT}$, the thermal weight outside the ground state is $(4b+b^2)/(1+4b+b^2)$ when the higher orbital states are ignored. At 0.1~K, $k_BT=8.6~\mu$eV and this weight is $4\times10^{-5}$. At 1~K it is 57\%, and the ground singlet no longer dominates. An in-plane field lowers one triplet state by $g\mu_BB$. With $g=2$, and with the field's effect on the orbitals neglected, that state meets the singlet at 0.86~T. Had the triplet needed the full 3~meV, the crossing would lie thirty times higher, near 26~T.

\section*{Table of computed values}
\begin{verbatim}
transverse mass: 0.19 electron masses
longitudinal mass: 0.92 electron masses
relative permittivity: 11.7
lattice constant: 0.543 nm
valley position k0: 0.85 of 2 pi/a
wave number 2 k0: 19.67 1/nm
one-electron orbital spacing: 3 meV
well width: 8 nm
valley splitting Ev: 0.1 meV
oscillator length: 11.56 nm
Coulomb/orbital ratio: 3.548
two-electron orbital ground energy: 13.79 meV
interaction cost above 2 hw: 7.787 meV
rms electron separation: 26.56 nm
orbital triplet gap, radial: 0.913 meV
orbital triplet gap, grid: 0.913 meV
orbital triplet gap, CI: 0.91 meV
CI ground energy: 13.79 meV
CI lowest triplet gap at Ev: 0.1 meV
CI first excited singlet gap at Ev: 0.1 meV
contact density, radial: 1.85e-05 1/nm^2
contact density, grid: 2e-05 1/nm^2
contact density, uncorrelated: 0.00119 1/nm^2
exchange J, uncorrelated, formula: 10.4 ueV
exchange J, uncorrelated, quadrature: 10.5 ueV
exchange J, correlated, unscreened: 0.16 ueV
triplet gap with this J: 99.8 ueV
Ev below which triplet is ground: 0.23 ueV
interface tilt: 0.1 degree
tilt factor, one electron: 0.961
tilt factor, two electrons: 0.93
CI triplet gap with tilt: 92.5 ueV
orbital gap, axis quanta 0.9 hw and hw/0.9: 0.52 meV
orbital gap, axis quanta 0.7 hw and hw/0.7: 0.13 meV
next subband above the first: 19.2 meV
thermal energy at 0.1 K: 8.62 ueV
excited fraction at 0.1 K: 3.6e-05
excited fraction at 1 K: 0.57
in-plane field of singlet-triplet crossing: 0.864 T
\end{verbatim}
